# Wannier-Stark absorption lines and the blue shift of a superlattice edge: a program that tests the result

```python
# RESULT UNDER TEST: in a biased superlattice the interband lines lie at E0 + p*f
# and have strengths J_p(theta)^2, theta = (We + Wh)/(2 f); the absorption onset
# moves up by (We + Wh)/2 from zero field to high field.
# f = e*F*d: field energy per period d;  We, Wh: full electron and hole miniband widths;
# E0: transition energy between miniband centres;  p: ladder index of the line.
# Internal units: eV and nm (a field of 1 eV/nm per charge e is 1e4 kV/cm).
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import jv, ndtr

HB2 = const.hbar**2 / (const.m_e * const.e) * 1e18      # hbar^2/m0 in eV nm^2
HC = const.h * const.c / const.e * 1e9                  # h*c in eV nm
KT = const.k * 300.0 / const.e                          # thermal energy at 300 K
RYD = const.Rydberg * const.h * const.c / const.e       # Rydberg energy in eV


# ---------- tight-binding chains: the definition of the ladder ----------
def chain(hop, f, half=60, hop2=0.0):
    size = 2 * half + 1
    h = np.diag(f * np.arange(-half, half + 1.0))
    h += hop * (np.eye(size, k=1) + np.eye(size, k=-1))
    h += hop2 * (np.eye(size, k=2) + np.eye(size, k=-2))
    return np.linalg.eigh(h)


def ladder(we, wh, f, valence_sign=1.0, half=60):
    ec, vc = chain(-we / 4, f, half)
    ev, vv = chain(valence_sign * wh / 4, f, half)
    return ec - ev[half], (vc.T @ vv[:, half])**2


we_t, wh_t, half = 0.050, 0.030, 60
p = np.arange(-20, 21)
for f_t in (0.008, 0.020, 0.065):
    energy, strength = ladder(we_t, wh_t, f_t)
    assert np.allclose(energy[half + p], p * f_t, atol=1e-9)
    assert np.allclose(strength[half + p], jv(p, (we_t + wh_t) / (2 * f_t))**2, atol=1e-9)
    # sum rules: unit strength, unshifted mean, field-independent variance
    assert abs(strength.sum() - 1) < 1e-10
    assert abs(strength @ energy) < 1e-9
    assert abs(strength @ energy**2 - (we_t + wh_t)**2 / 8) < 1e-9
    # equal curvature of the two bands: the difference of widths enters
    _, same = ladder(we_t, wh_t, f_t, valence_sign=-1.0)
    assert np.allclose(same[half + p], jv(p, (we_t - wh_t) / (2 * f_t))**2, atol=1e-9)

# a non-cosine band keeps its ladder centred on the band mean (zero here)
e2, v2 = chain(-we_t / 4, 0.065, hop2=0.003)
assert abs(e2[np.argmax(v2[half]**2)]) < 1e-9

# weak-field staircase approaches the zero-field absorption of the miniband
theta_big = 200.0
orders = np.arange(-260, 261)
for x in (-0.8, -0.3, 0.5):
    stairs = np.sum(jv(orders[orders <= x * theta_big], theta_big)**2)
    assert abs(stairs - np.arccos(-x) / np.pi) < 0.01


# ---------- minibands from the layer potential ----------
well, barrier, step = 4.0, 2.5, 0.05
period = well + barrier
n_side, n_well = round(barrier / 2 / step), round(well / step)
cell = np.r_[np.zeros(n_side), np.ones(n_well), np.zeros(n_side)].astype(bool)
phases = 2 * np.pi * np.arange(16) / 16                 # index 0: centre, 8: zone edge


def minibands(m_w, m_b, depth):
    mass = np.where(cell, m_w, m_b)
    link = HB2 / (step**2 * (mass + np.roll(mass, -1)))
    n = len(cell)
    idx = np.arange(n - 1)
    bands = []
    for q in phases:
        h = np.diag(np.where(cell, 0.0, depth) + link + np.roll(link, 1)).astype(complex)
        h[idx, idx + 1] = h[idx + 1, idx] = -link[:-1]
        h[-1, 0] = -link[-1] * np.exp(1j * q)
        h[0, -1] = np.conj(h[-1, 0])
        bands.append(np.linalg.eigvalsh(h)[:2])
    return np.array(bands)


def kronig_penney(e, m_w, m_b, depth):
    k = np.sqrt(2 * m_w * e / HB2)
    kap = np.sqrt(2 * m_b * (depth - e) / HB2)
    r = kap * m_w / (k * m_b)
    return (np.cos(k * well) * np.cosh(kap * barrier)
            + 0.5 * (r - 1 / r) * np.sin(k * well) * np.sinh(kap * barrier))


# rough typical values for InGaAs wells and InAlAs barriers on InP at 300 K
gap, gap_b = 0.74, 1.45
electron, heavy, light = (0.041, 0.075, 0.50), (0.45, 0.50, 0.20), (0.052, 0.10, 0.20)
be, bh, bl = minibands(*electron), minibands(*heavy), minibands(*light)
for bands, par in ((be, electron), (bh, heavy)):
    for j, target in ((0, 1.0), (8, -1.0)):
        e_fd = bands[j, 0]
        root = brentq(lambda e: kronig_penney(e, *par) - target, e_fd - 0.005, e_fd + 0.005)
        assert abs(root - e_fd) < 3e-4                  # grid error of the layer potential

we, wh = be[8, 0] - be[0, 0], bh[8, 0] - bh[0, 0]
width = we + wh
edge0 = gap + be[0, 0] + bh[0, 0]                       # zero-field onset
centre = edge0 + width / 2                              # E0 of the cosine model
mean_shift = be[:, 0].mean() + bh[:, 0].mean() - be[0, 0] - bh[0, 0]

field = 0.010                                           # 100 kV/cm in eV/nm
f = field * period
theta = width / (2 * f)
energy, strength = ladder(we, wh, f)
below = strength[energy < -f / 2].sum()
assert abs(below - (1 - jv(0, theta)**2) / 2) < 1e-9
assert abs(below - theta**2 / 4) < 0.1 * theta**4       # next term is of fourth order

# onset at a chosen fraction of the plateau: zero-field quantile against ladder
eta = 0.10
k_mid = (np.arange(20000) + 0.5) * np.pi / 20000
band = np.sort(-width / 2 * np.cos(k_mid))
onset_zero = np.quantile(band, eta)
onset_high = energy[np.argmax(np.cumsum(strength) >= eta)]
onset_shift = onset_high - onset_zero
assert abs(onset_shift - width / 2 * np.cos(np.pi * eta)) < 1e-5

# absorption at a working photon energy a quarter width below E0
detune = -width / 4
off = np.mean(band < detune)
on = strength[energy < detune].sum()
assert abs(off - 1 / 3) < 1e-3
hwhm = 0.006
sigma = hwhm / np.sqrt(2 * np.log(2))


def gauss(x):
    return ndtr(x / sigma)


def lorentz(x):
    return 0.5 + np.arctan(x / hwhm) / np.pi


broad = [(np.mean(s(detune - band)), strength @ s(detune - energy)) for s in (gauss, lorentz)]

# ---------- continuum calculation: nine tilted wells, all subbands ----------
n_wells = 9
mask = np.tile(cell, n_wells)
z = (np.arange(len(mask)) - (len(mask) - 1) / 2) * step
middle = mask & (np.abs(z) < period / 2)


def tilted(mask_now, par, slope, count):
    m_w, m_b, depth = par
    mass = np.where(mask_now, m_w, m_b)
    ext = np.r_[m_b, mass, m_b]
    link = HB2 / (step**2 * (ext[1:] + ext[:-1]))
    diag = np.where(mask_now, 0.0, depth) + slope * z + link[1:] + link[:-1]
    return eigh_tridiagonal(diag, -link[1:-1], select='i', select_range=(0, count - 1))


e_el, v_el = tilted(mask, electron, field, 60)
e_ho, v_ho = tilted(mask, heavy, -field, 60)
_, v_one = tilted(middle, heavy, 0.0, 1)
pick = np.argmax((v_one[:, 0] @ v_ho)**2)
s_full = (v_ho[:, pick] @ v_el)**2
e_full = gap + e_el + e_ho[pick]
e_mean = edge0 + mean_shift
full = {}
for q in (-1, 0, 1):
    full[q] = s_full[np.abs(e_full - e_mean - q * f) < f / 2].sum()
near = np.abs(e_full - e_mean) < f / 2
line0 = e_full[np.argmax(np.where(near, s_full, 0.0))]
shift_full = line0 - edge0
# tolerances allow for in-well polarization and unequal envelopes, absent from one-band theory
assert abs(full[0] - jv(0, theta)**2) < 0.15
assert max(abs(full[q] - jv(q, theta)**2) for q in (-1, 1)) < 0.06
assert abs(shift_full - width / 2) < 0.35 * width / 2

# ---------- sizes of other neglected effects ----------
e_gap = be[8, 1] - be[8, 0]
zener = np.exp(-electron[0] * period * e_gap**2 / (4 * HB2 * field))
res_field = (bh[:, 1].mean() - bh[:, 0].mean()) / period
e1 = be[:, 0].mean()
b_np = minibands(electron[0] * (1 + e1 / gap),
                 electron[1] * (1 - (electron[2] - e1) / gap_b), electron[2])
we_np = b_np[8, 0] - b_np[0, 0]
eps = 13.9
mu = 1 / (1 / electron[0] + 1 / heavy[0])
ry_x = RYD * mu / eps**2
breakdown, gap_slope = 0.040, 0.0003                    # rough: eV/nm and eV/K


def show(label, value, unit='', digits=2):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


show('well width', well, 'nm', 1)
show('barrier width', barrier, 'nm', 1)
show('period d', period, 'nm', 1)
show('rough well gap', gap, 'eV')
print('electron mass well, barrier (m0), offset (eV):', *electron)
print('heavy-hole mass well, barrier (m0), offset (eV):', *heavy)
print('light-hole mass well, barrier (m0), offset (eV):', *light)
show('electron miniband width', we * 1e3, 'meV')
show('heavy-hole miniband width', wh * 1e3, 'meV')
show('combined width', width * 1e3, 'meV')
show('high-field blue shift, half combined width', width * 500, 'meV')
show('zero-field onset', edge0, 'eV', 4)
show('zero-field onset wavelength', HC / edge0, 'nm', 1)
show('ladder centre E0', centre, 'eV', 4)
show('ladder centre wavelength', HC / centre, 'nm', 1)
show('working field', field * 1e4, 'kV/cm', 0)
show('bias across 40 periods', 40 * f, 'V')
for kv in (10, 25, 50, 100, 150):
    ff = kv * 1e-4 * period
    t = width / (2 * ff)
    s = jv([0, 1, 2], t)**2
    print(f'F={kv} kV/cm: f={ff*1e3:.2f} meV, theta={t:.3f}, '
          f'J0^2={s[0]:.4f}, J1^2={s[1]:.4f}, J2^2={s[2]:.4f}')
show('strength below E0 at working field', below, '', 4)
show('its estimate theta^2/4', theta**2 / 4, '', 4)
show('onset fraction eta', eta)
show('onset shift at that fraction', onset_shift * 1e3, 'meV')
show('working photon energy', centre + detune, 'eV', 4)
show('working wavelength', HC / (centre + detune), 'nm', 1)
print(f'sharp absorption/plateau, field off, on: {off:.4f}, {on:.4f}')
show('rough linewidth (half width at half maximum)', hwhm * 1e3, 'meV', 1)
print(f'Gaussian-broadened, field off, on: {broad[0][0]:.4f}, {broad[0][1]:.4f}')
print(f'Lorentzian-broadened, field off, on: {broad[1][0]:.4f}, {broad[1][1]:.4f}')
show('band mean minus edge (non-cosine bands)', mean_shift * 1e3, 'meV')
show('continuum blue shift of direct line', shift_full * 1e3, 'meV')
show('continuum shift minus band-mean value', (shift_full - mean_shift) * 1e3, 'meV')
print(f'continuum strengths p=-1,0,1: {full[-1]:.4f}, {full[0]:.4f}, {full[1]:.4f}')
show('electron gap to second miniband', e_gap * 1e3, 'meV', 1)
print(f'Zener probability per Bloch period (nearly-free estimate): {zener:.1e}')
show('hole resonance field, first two subbands of adjacent wells (zero-field spacing)', res_field * 1e4, 'kV/cm', 1)
show('electron width, masses fixed at band-mean energy (overstates nonparabolic widening)', we_np * 1e3, 'meV')
show('electron band mean, parabolic', e1 * 1e3, 'meV', 1)
show('electron band mean, nonparabolic', b_np[:, 0].mean() * 1e3, 'meV', 1)
show('rough relative permittivity', eps, '', 1)
show('exciton binding, bulk-like estimate', ry_x * 1e3, 'meV')
show('exciton binding, two-dimensional limit (growth-direction hole mass, upper estimate)', 4 * ry_x * 1e3, 'meV')
show('light-hole onset above heavy-hole onset', (bl[0, 0] - bh[0, 0]) * 1e3, 'meV', 1)
show('thermal energy at 300 K', KT * 1e3, 'meV', 1)
show('red drift for 20 K heating (rough 0.3 meV/K)', 20 * gap_slope * 1e3, 'meV', 1)
show('rough breakdown field', breakdown * 1e4, 'kV/cm', 0)
show('working field / breakdown field', field / breakdown)
print('all good')
```

Printed output:

```
well width: 4.0 nm
barrier width: 2.5 nm
period d: 6.5 nm
rough well gap: 0.74 eV
electron mass well, barrier (m0), offset (eV): 0.041 0.075 0.5
heavy-hole mass well, barrier (m0), offset (eV): 0.45 0.5 0.2
light-hole mass well, barrier (m0), offset (eV): 0.052 0.1 0.2
electron miniband width: 53.56 meV
heavy-hole miniband width: 1.24 meV
combined width: 54.80 meV
high-field blue shift, half combined width: 27.40 meV
zero-field onset: 0.9030 eV
zero-field onset wavelength: 1373.0 nm
ladder centre E0: 0.9304 eV
ladder centre wavelength: 1332.6 nm
working field: 100 kV/cm
bias across 40 periods: 2.60 V
F=10 kV/cm: f=6.50 meV, theta=4.216, J0^2=0.1401, J1^2=0.0207, J2^2=0.0937
F=25 kV/cm: f=16.25 meV, theta=1.686, J0^2=0.1648, J1^2=0.3328, J2^2=0.0775
F=50 kV/cm: f=32.50 meV, theta=0.843, J0^2=0.6890, J1^2=0.1484, J2^2=0.0070
F=100 kV/cm: f=65.00 meV, theta=0.422, J0^2=0.9141, J1^2=0.0425, J2^2=0.0005
F=150 kV/cm: f=97.50 meV, theta=0.281, J0^2=0.9611, J1^2=0.0194, J2^2=0.0001
strength below E0 at working field: 0.0430
its estimate theta^2/4: 0.0444
onset fraction eta: 0.10
onset shift at that fraction: 26.06 meV
working photon energy: 0.9167 eV
working wavelength: 1352.5 nm
sharp absorption/plateau, field off, on: 0.3333, 0.0430
rough linewidth (half width at half maximum): 6.0 meV
Gaussian-broadened, field off, on: 0.3280, 0.0463
Lorentzian-broadened, field off, on: 0.3388, 0.1625
band mean minus edge (non-cosine bands): 25.62 meV
continuum blue shift of direct line: 23.83 meV
continuum shift minus band-mean value: -1.79 meV
continuum strengths p=-1,0,1: 0.0343, 0.8588, 0.0336
electron gap to second miniband: 343.0 meV
Zener probability per Bloch period (nearly-free estimate): 3.4e-05
hole resonance field, first two subbands of adjacent wells (zero-field spacing): 125.4 kV/cm
electron width, masses fixed at band-mean energy (overstates nonparabolic widening): 66.60 meV
electron band mean, parabolic: 160.0 meV
electron band mean, nonparabolic: 165.4 meV
rough relative permittivity: 13.9
exciton binding, bulk-like estimate: 2.65 meV
exciton binding, two-dimensional limit (growth-direction hole mass, upper estimate): 10.58 meV
light-hole onset above heavy-hole onset: 35.6 meV
thermal energy at 300 K: 25.9 meV
red drift for 20 K heating (rough 0.3 meV/K): 6.0 meV
rough breakdown field: 400 kV/cm
working field / breakdown field: 0.25
all good
```
